# Nucleation barrier of a faceted crystal on a mask

## The decision

An estimate of selectivity in epitaxy needs the barrier for a crystal to form on the mask. Suppose the barrier of the free crystal is known from its facet energies. One must then decide whether the nucleus on the mask needs a new search for its critical shape and size, or whether the free shape may be cut by a plane and the two volumes divided. The second route is correct if both nuclei have the same supersaturation. It is wrong if they are given the same volume.

The result to be shown is

$$
\frac{G^*_{\rm mask}}{G^*_{\rm free}}=\frac{V^*_{\rm Winterbottom}}{V^*_{\rm Wulff}} ,
$$

where the star marks the critical nucleus. The Wulff shape is the equilibrium shape of the free crystal, and the Winterbottom shape is the part of it left above a suitably placed mask plane.

## Work of formation

The crystal exchanges atoms with a reservoir at fixed temperature. Each atom that joins the crystal lowers the free energy by $\Delta\mu>0$. With a fixed volume $\Omega$ per atom, the gain per volume is $g=\Delta\mu/\Omega$.

A free facet $i$ has outward normal $\mathbf n_i$, area $A_i$ and energy $\gamma_i$ per area. Under the crystal, an area $A_c$ of bare mask is replaced by interface. The net cost per area is therefore a difference,

$$
\gamma_c=\gamma_{\rm interface}-\gamma_{\rm mask},
$$

which may have either sign. The work of formation is

$$
G=-gV+F,\qquad F=\sum_i\gamma_iA_i+\gamma_cA_c .
$$

For the free crystal the contact term is absent.

The mask is flat, rigid, uniform and inert. The crystal is a continuum without strain, and edges and the contact line carry no energy of their own. The crystal direction $\mathbf m$ that points away from the mask is held fixed. No physical constant enters the algebra, so it reads the same in atomic units and in eV and nm.

## The two unit shapes

Plot surface energies as distances from a centre. The unit Wulff shape is

$$
W=\{\mathbf x:\ \mathbf n\cdot\mathbf x\le\gamma(\mathbf n)\ \text{for every }\mathbf n\}.
$$

For a faceted crystal the planes of the listed facets suffice, provided that no other orientation is cheap enough for its plane to cut the body they enclose. The unit Winterbottom shape is

$$
K=W\cap\{\mathbf x:\ \mathbf m\cdot\mathbf x\ge-\gamma_c\}.
$$

Their coordinates have the dimension of energy per area. A real crystal is obtained by multiplying them by a scale $\lambda$, in nm³/eV.

The support function of a body $B$ is $h_B(\mathbf n)=\max_{\mathbf x\in B}\mathbf n\cdot\mathbf x$, the distance from the centre to the plane that touches $B$ from outside. The definition of $W$ gives $h_W(\mathbf n)\le\gamma(\mathbf n)$.

Along $\mathbf m$, the body $W$ extends from $-h_W(-\mathbf m)$ to $h_W(\mathbf m)$. The mask plane lies at $-\gamma_c$, so it cuts through $W$ when

$$
-h_W(\mathbf m)<\gamma_c<h_W(-\mathbf m).
$$

This is partial wetting. For $\gamma_c>0$ the centre lies inside $K$; for $\gamma_c<0$ it lies below the mask plane, outside $K$. In both cases

$$
h_K(\mathbf n)\le h_W(\mathbf n)\le\gamma(\mathbf n),\qquad h_K(-\mathbf m)=\gamma_c .
$$

The first relation holds because $K$ is part of $W$, the second because the lowest points of $K$ obey $-\mathbf m\cdot\mathbf x=\gamma_c$.

## No other shape costs less

Let $E$ be any connected polyhedron resting on the mask, with volume $|E|$. The claim is

$$
F(E)\ge3|E|^{2/3}|K|^{1/3}. \tag{1}
$$

By the two relations above, every face of $E$ costs at least $h_K(\mathbf n)$ per area, the contact included. Hence

$$
F(E)\ge\oint_{\partial E}h_K(\mathbf n)\,dA .
$$

To bound this integral, construct a map $\mathbf T$ from $E$ into $K$. Choose perpendicular axes turned so that no face of $E$ or $K$ is parallel or perpendicular to an axis.

- $T_1(x_1)$ is chosen so that the fraction of the volume of $E$ with first coordinate below $x_1$ equals the fraction of $K$ below $T_1$.
- Within the slice of $E$ at $x_1$ and the slice of $K$ at $T_1$, $T_2(x_1,x_2)$ matches the fractions of area.
- Along the remaining lines, $T_3$ matches the fractions of length.

Let $a_E,a_K$ be the slice areas and $\ell_E,\ell_K$ the line lengths at corresponding places. Differentiating the three equalities of fractions gives

$$
\partial_1T_1=\frac{a_E}{|E|}\frac{|K|}{a_K},\qquad
\partial_2T_2=\frac{\ell_E}{a_E}\frac{a_K}{\ell_K},\qquad
\partial_3T_3=\frac{\ell_K}{\ell_E}.
$$

All three are positive, and their product is $|K|/|E|$. An arithmetic mean is at least the geometric mean, so

$$
\nabla\cdot\mathbf T=\sum_i\partial_iT_i\ge3\left(\frac{|K|}{|E|}\right)^{1/3}.
$$

With the chosen axes, $\mathbf T$ is continuous up to the faces, apart from edges, which have no area. Integrating each $\partial_iT_i$ along lines parallel to axis $i$ gives the divergence theorem. Since $\mathbf T$ lies in $K$, $\mathbf T\cdot\mathbf n\le h_K(\mathbf n)$ at each face. Therefore

$$
\oint_{\partial E}h_K\,dA\ge\oint_{\partial E}\mathbf T\cdot\mathbf n\,dA
=\int_E\nabla\cdot\mathbf T\,dV\ge3|E|\left(\frac{|K|}{|E|}\right)^{1/3},
$$

which is (1). The sign of $\gamma_c$ was not used.

For $K$ itself the bound is reached. Because $\nabla\cdot\mathbf x=3$,

$$
3|K|=\oint_{\partial K}\mathbf x\cdot\mathbf n\,dA=\sum_i\gamma_iA_i+\gamma_cA_c=F(K). \tag{2}
$$

On facet $i$ the product $\mathbf x\cdot\mathbf n$ is $\gamma_i$, and on the contact it is $\gamma_c$. Geometrically, (2) adds pyramids from the centre to the faces; for negative $\gamma_c$ the pyramid under the contact is subtracted.

## The critical size and the barrier

Scale $K$ by $\lambda$. Areas grow as $\lambda^2$ and the volume as $\lambda^3$, so with (2)

$$
G(\lambda)=|K|\,(3\lambda^2-g\lambda^3),\qquad
\frac{dG}{d\lambda}=3|K|\lambda(2-g\lambda).
$$

The maximum lies at

$$
\lambda^*=\frac2g .
$$

The shape has dropped out. Inserting $\lambda^*$,

$$
G^*=|K|\left(\frac{12}{g^2}-\frac8{g^2}\right)=\frac{4|K|}{g^2}. \tag{3}
$$

The critical volume is $V^*=8|K|/g^3$, so $G^*=gV^*/2$.

This is the lowest pass, even if the crystal changes shape while it grows. A connected crystal that grows continuously from nothing to a large size must at some moment have the volume $V^*$. At that moment (1) gives

$$
G\ge-gV^*+3(V^*)^{2/3}|K|^{1/3}
=-\frac{8|K|}{g^2}+\frac{12|K|}{g^2}=\frac{4|K|}{g^2}.
$$

No path stays below $G^*$, and growth of the Winterbottom shape reaches it without exceeding it.

For the free crystal the same argument holds with $K$ replaced by $W$, since $h_W\le\gamma$ on every face. Its scale is again $2/g$ and its barrier is $4|W|/g^2$. Dividing,

$$
f\equiv\frac{G^*_{\rm mask}}{G^*_{\rm free}}=\frac{|K|}{|W|}
=\frac{(\lambda^*)^3|K|}{(\lambda^*)^3|W|}. \tag{4}
$$

Equal supersaturation enters twice: it cancels $g^2$ in the barriers and makes the two scales equal. If the driving energies differ, (3) gives the barrier ratio $f\,(g_{\rm free}/g_{\rm mask})^2$.

## Why equal volume gives another number

From (2), the surface cost of a Winterbottom crystal of volume $V$ is $3V^{2/3}|K|^{1/3}$; for the free crystal, $|W|$ replaces $|K|$. At equal volume the costs therefore have the ratio $f^{1/3}$, which is closer to one than $f$.

The missing powers come from the critical size. For a fixed shape with cost $F$ and volume $V$, scaling by $s$ gives $G=Fs^2-gVs^3$. The derivative $2Fs-3gVs^2$ vanishes at $s=2F/(3gV)$, where $gVs=2F/3$ and

$$
G_{\max}=s^2(F-gVs)=\frac{s^2F}{3}=\frac{4F^3}{27g^2V^2}.
$$

At equal $V$ the barrier goes as $F^3$. A body that is cheaper by $f^{1/3}$ thus has a barrier lower by $f$.

## Limits and two cases that can be solved by hand

**The ends of the wetting range.** As $\gamma_c$ falls towards $-h_W(\mathbf m)$, the plane approaches the top of $W$, $|K|$ goes to zero and so does the barrier. A still lower $\gamma_c$ reduces the cost of every shape in contact, so the barrier stays at zero. This limit belongs to the continuum without edge energy. In the silicon example below the nucleus is only one atomic layer high (0.14 nm) at $\gamma_c=-7.8$ eV/nm², and there edge and step energies take over. For $\gamma_c\ge h_W(-\mathbf m)$, every face, the contact included, costs at least $h_W$. The proof then runs with $W$ in place of $K$: contact brings no advantage, and the ratio is one.

**A cube.** Let only cube faces of energy $\gamma$ be available, one of them on the mask. A box with square base of side $a$ and height $h=V/a^2$ costs

$$
F=a^2(\gamma+\gamma_c)+4\gamma ah=a^2(\gamma+\gamma_c)+\frac{4\gamma V}{a}.
$$

At fixed volume, $dF/da=0$ gives $2a(\gamma+\gamma_c)=4\gamma V/a^2=4\gamma h$, hence

$$
\frac ha=\frac{\gamma+\gamma_c}{2\gamma}.
$$

This is what the construction gives: $W$ is a cube of side $2\gamma$, and the cut leaves the height $\gamma+\gamma_c$. Here $f$ equals $h/a$.

**Isotropic energy.** Now $W$ is a sphere of radius $\gamma$, the limit of many small facets. Young's equation, $\gamma\cos\theta=\gamma_{\rm mask}-\gamma_{\rm interface}=-\gamma_c$, puts the cut at height $\gamma\cos\theta$. With $c=\cos\theta$,

$$
f=\frac{3}{4\pi}\int_c^1\pi(1-z^2)\,dz
=\frac34\left(\frac23-c+\frac{c^3}{3}\right)=\frac{2-3c+c^3}{4}.
$$

This is the usual spherical-cap factor. At $\theta=70^\circ$ it is 0.253. A numerical minimisation of the barrier over the cap angle gives the same ratio.

**Inversion symmetry.** If $W$ is symmetric under inversion, the piece removed at $\gamma_c$ is the inverted image of the piece kept at $-\gamma_c$. Hence $f(\gamma_c)+f(-\gamma_c)=1$, and $f=1/2$ at $\gamma_c=0$ for every orientation.

## Sensitivity to adhesion

Raising $\gamma_c$ by $d\gamma_c$ moves the cut outward and adds a slab to $K$. With $a_c$ the contact area of the unit shape, $d|K|=a_c\,d\gamma_c$. From (3),

$$
\frac{dG^*}{d\gamma_c}=\frac{4a_c}{g^2}=(\lambda^*)^2a_c=A_c^* .
$$

The slope of the barrier is the real contact area of the critical nucleus. The crystal does change shape when $\gamma_c$ changes, but $G$ is stationary at the pass, so this has no first-order effect.

## Worked example: silicon on an oxide mask

The parameters are rough values in the regime of selective silicon epitaxy. The facet energies are 7.7 for {111}, 8.5 for {100}, 8.6 for {113} and 8.9 for {110}, and $\gamma_c=3.0$, all in eV/nm². The driving energy is 0.20 eV per atom, the atomic volume 0.020 nm³ and the temperature 1100 K, so $k_BT=0.0948$ eV. The crystal rests on a (001) plane.

The driving energy density and the common scale are

$$
g=\frac{0.20}{0.020}=10\ \text{eV/nm}^3,\qquad \lambda^*=\frac2{10}=0.20\ \text{nm}^3/\text{eV}.
$$

The unit volumes, from the corners of the polyhedra, are $|W|=2603$ and $|K|=1982$ in units of (eV/nm²)³. Equation (3) gives

$$
G^*_{\rm free}=\frac{4\times2603}{100}=104\ \text{eV},\qquad
G^*_{\rm mask}=\frac{4\times1982}{100}=79\ \text{eV},
$$

or about 1100 and 840 $k_BT$. The ratio is 0.76. The critical volumes are 20.8 and 15.9 nm³, about 1040 and 790 atoms. The nucleus on the mask is $0.20\times(8.5+3.0)=2.3$ nm high, or 23 angstrom. At equal volume the surface costs would have the ratio 0.91, and using that as the barrier ratio would put the mask barrier near 95 eV.

The shape was also sought without the Winterbottom cut. The facet distances were varied at random, with fourfold symmetry about the mask normal, and changes that lowered the barrier were kept. The search started at 86.2 eV and ended at 79.26 eV, the value from (3). In a test of (1), 400 random or distorted bodies were tried at contact energies of $\pm3$ and $\pm6$ eV/nm². The lowest cost found was 1.015 times the bound.

**Adhesion.** The contact area is 7.7 nm², so a change of 1 eV/nm² in $\gamma_c$ shifts the barrier by roughly 8 eV. The ratio is 0.68 at $\gamma_c=2$ and 0.83 at $\gamma_c=4$. This uncertainty outweighs any concern over the third digit of $f$.

**Orientation.** With $\gamma_c$ held at 3.0 for every contact plane, the ratio is 0.761 for (001), 0.754 for (113), 0.751 for (111) and 0.747 for (011). The last is the lowest in a scan of 66 directions. It lies 1.5 eV below (001): small beside the barrier, but about 16 $k_BT$. On an amorphous mask this would favour (011) contact in the model, provided that $\gamma_c$ does not depend on orientation. This is not the same as an equal work of adhesion, $\gamma(-\mathbf m)-\gamma_c$, which would give (011) a higher $\gamma_c$ than (001). A difference of 0.2 eV/nm² in $\gamma_c$ would be enough to offset the 1.5 eV. With the work of adhesion of (001) used for all four planes, the order changes: (111) is lowest at 72 eV and (011) highest at 81 eV. The gap of 1.5 eV is also far smaller than the edge corrections estimated below, so it does not rank real orientations.

## What the model leaves out

**Edges and contact line.** Give every edge, including the contact line, an energy proportional to the angle through which the surface turns. Take 0.385 eV/nm per radian, which is the {111} energy times an assumed length of 0.05 nm. At fixed shapes the barriers rise to 122 and 96 eV, by 17 and 21 percent, and their ratio rises from 0.76 to 0.79. At $\gamma_c=3.0$ much of the correction cancels in the ratio. It cancels less as $\gamma_c$ falls: at $-4$ eV/nm² the ratio rises from 0.17 to 0.25. The ratio depends on the energy of the contact line: it is 0.83 if that energy is doubled, 0.75 if it is zero and 0.72 if its sign is reversed.

**Compression.** Treat the nucleus as a body under uniform excess pressure $P$, with bulk modulus $B$. Its volume per atom is then about $\Omega(1-P/B)$. In the critical nucleus the pressure raises the chemical potential of the crystal by $\Delta\mu$, to that of the reservoir, so $\Delta\mu=\int_0^P\Omega(1-P'/B)\,dP'$. Dividing by $\Omega$ gives $g=P-P^2/(2B)$, so $P\approx g[1+g/(2B)]$. With equal chemical potentials the work of formation is $F-PV$, and the balance of pressure and surface cost sets the scale $2/P$. The barrier is therefore $4|K|/P^2$, which is (3) with $P$ in place of $g$. It falls by the fraction $g/B$. For $B=98$ GPa this is 1.6 percent for both nuclei, and the ratio is unchanged at this level. The argument is that of a fluid: it takes the surface stress equal to the surface energy on every face, the contact included. In a solid the strain is set by the surface stress. For uniform strain and a common ratio $r$ of stress to energy the fall is about $r^2g/B$, or 6.5 percent to first order for $r=2$, and a different stress at the contact shifts the ratio. For $r=2$ and contact stresses of 0 and $\pm8$ eV/nm² the shift is at most 3 percent at $\gamma_c=3.0$, but up to 12 percent at $-2.6$ and far more for flatter nuclei.

**Heat and adsorbates.** If all facet energies fall by 10 percent, the free barrier falls by the factor $0.9^3=0.729$, to 76 eV. With $\gamma_c$ held fixed, the mask barrier becomes 60 eV and the ratio 0.79. The ratio would stay the same if $\gamma_c$ fell in proportion.

**Atoms.** At fixed surface energies and temperature the barrier goes as $\Delta\mu^{-2}$. It comes down to 30 $k_BT$, taken here as a rough onset of nucleation, at

$$
\Delta\mu=0.20\sqrt{\frac{836}{30}}=1.06\ \text{eV per atom}.
$$

From $G^*=gV^*/2$, the nucleus then holds $2G^*/\Delta\mu\approx5$ atoms. Facets have no meaning at that size. Even at a barrier of 100 $k_BT$ the nucleus holds only about 33 atoms, and the edge energy assumed above adds some 60 percent. The theory is consistent only far above such barriers, and it cannot give a quantitative threshold for the loss of selectivity.

## Beside the real process

Temperatures near 1100 K and facet energies of the order of 1 J/m² are reasonable for silicon. The adhesion and the driving energy are much less certain, because they depend on the mask surface and on the gas. A rough thermochemical estimate at 1100 K puts 0.2 eV per atom with HCl-rich dichlorosilane feeds; the value runs from below zero with more HCl to about 1 eV for silane, where the nucleus has only a few atoms. The value $\gamma_c=3.0$ corresponds, by Young's equation with $\gamma=8.5$ eV/nm², to a contact angle near 110°, and even its sign is not assured. An angle of 72° would mean $\gamma_c\approx-2.6$ eV/nm², a ratio of 0.27 and a barrier of 28 eV, about 290 $k_BT$; the edge energy assumed above would raise these to about 0.35 and 440 $k_BT$. This conversion is only a guide. A faceted crystal meets the mask at facet angles, and the {113} angle of 72.5° appears at the contact both at $\gamma_c=-0.5$ and at $-4$ eV/nm², where the barriers are 47 and 18 eV. A barrier of 840 $k_BT$ means that the ideal mask of the model never nucleates silicon in practice, so any deposit at this driving energy would have to come from something left out.

An oxide mask is not inert at 1100 K. The reaction Si + SiO₂ → 2 SiO has an equilibrium pressure near $2\times10^{-3}$ Pa, enough to remove up to about a monolayer of silicon per second into vacuum, and the model leaves this loss out. Real masks are also not uniform. Suppose that a patch wider than the free critical nucleus, about 10 nm² in cross-section, binds silicon strongly, with $\gamma_c=-6$ instead of $+3$ eV/nm². The ratio falls from 0.76 to 0.065 and the barrier from 79 to about 7 eV, still some 70 $k_BT$. A patch that only just holds the contact, 4.2 nm², is not enough, because the crystal must still grow past its edge. A patch of area $A_p$ lowers the cost of any body by at most $9A_p$ (in eV, with $A_p$ in nm²), so the barrier is at least $79-9A_p$, here about 41 eV. The supersaturation may also differ from place to place, since atoms on the mask need not be in equilibrium with the gas. If $\Delta\mu$ on that patch were doubled, the barrier would fall by a further factor of four, to about 18 $k_BT$. These are model estimates for nuclei of about 70 and 8 atoms, 0.5 and 0.25 nm high. The edge energy assumed above would raise them to about 180 and 80 $k_BT$, so for such flat nuclei the edge correction does not cancel in the ratio.

The ratio compares barriers and not rates. Nucleation on a mask is counted per area and nucleation in the gas per volume, with different numbers of sites and attachment rates. As a rule for design, (4) may be used to rank masks or orientations if the supersaturation, temperature and facet energies are the same, the masks are uniform, the nuclei are large enough to have facets, and the differences in barrier exceed the edge corrections. A strongly binding patch like the one above can reverse such a ranking. With the facet and edge energies used here, nuclei on (001) of at least 100 atoms and three layers have barriers of about 200 $k_BT$ or more if edges may add up to 50 percent, and about 500 $k_BT$ or more if they may add only 25 percent. The rule therefore ranks barriers that are too high for nucleation to be observed, and it does not predict on which real mask selectivity is lost first.

## Computed values

```
facet (1, 1, 1) energy: 7.7 eV/nm^2
facet (0, 0, 1) energy: 8.5 eV/nm^2
facet (1, 1, 3) energy: 8.6 eV/nm^2
facet (0, 1, 1) energy: 8.9 eV/nm^2
contact energy: 3.0 eV/nm^2
driving energy: 0.20 eV per atom
atomic volume: 0.020 nm^3
driving energy density g: 10.00 eV/nm^3
temperature: 1100 K; kT: 0.0948 eV
critical scale, free crystal: 0.2000 nm^3/eV
critical scale, on mask: 0.2000 nm^3/eV
unit Wulff volume: 2603.3 (eV/nm^2)^3
unit Winterbottom volume, (001): 1981.5 (eV/nm^2)^3
critical volume, free: 20.826 nm^3
critical volume, on mask: 15.852 nm^3
atoms, free: 1041
atoms, on mask: 793
nucleus height on mask: 2.300 nm = 23.00 angstrom
critical contact area: 7.745 nm^2
barrier slope with contact energy: 7.745 nm^2
barrier, free: 104.13 eV = 1099 kT
barrier, on mask: 79.26 eV = 836 kT
barrier ratio: 0.76116
volume ratio: 0.76116
surface-cost ratio at equal volume: 0.91305
largest ratio error in 20 cases: 9.1e-11
lowest cost ratio, 400 competing bodies: 1.01500
facet search, starting barrier: 86.206 eV
facet search, final barrier: 79.261 eV
cap at 70 degrees, barrier ratio: 0.25349
ratio, (001), contact -6 eV/nm^2: 0.0649
ratio, (001), contact -3 eV/nm^2: 0.2388
ratio, (001), contact +0 eV/nm^2: 0.5000
ratio, (001), contact +2 eV/nm^2: 0.6819
ratio, (001), contact +4 eV/nm^2: 0.8303
ratio, (001), contact +6 eV/nm^2: 0.9351
ratio for contact plane (1, 1, 1): 0.7513
ratio for contact plane (0, 1, 1): 0.7470
ratio for contact plane (1, 1, 3): 0.7539
lowest ratio in scan: 0.7470 at direction (0.0, 1.0, 1.0)
edge energy per radian: 0.385 eV/nm
with edges, barrier free: 121.50 eV
with edges, barrier on mask: 95.86 eV
with edges, barrier ratio: 0.7890
bulk modulus: 98 GPa
barrier reduction by compression, about: 1.6 percent
facet energies -10 percent, barrier free: 75.91 eV
facet energies -10 percent, barrier on mask: 59.62 eV
facet energies -10 percent, ratio: 0.7854
driving energy for 30 kT barrier: 1.06 eV per atom
atoms in that nucleus: 5.4
```
